Dear colleague,

In the model below, the levels of a linear molecule held next to an ion follow from two energies, the rotational constant $b$ and the anisotropy $V_2$ of the interaction. I derive them for $|V_2|\ll b$, where the molecule rotates almost freely, and for $|V_2|\gg b$, where it librates, that is, oscillates about a preferred orientation. The second limit takes two forms, according to the sign of $V_2$, and your T-shaped Li$^+$--H$_2$ complex needs the one with $V_2>0$.

\paragraph{Premises and labels.}
The molecule is a rigid linear rotor without electronic angular momentum, and its centre of mass lies at a fixed distance $R$ from the ion. The line joining the two is the polar axis. I hold it fixed in space, so the model contains neither the intermolecular stretch nor the end-over-end rotation of the complex. The molecular axis has polar angles $\theta$ and $\phi$. The interaction is a constant, which I take as the zero of energy, plus one Legendre term:
\begin{equation}
H=b\,\hat{\jmath}^{\,2}+V_2P_2(\cos\theta),\qquad P_2(x)=\tfrac12(3x^2-1).
\label{ham}
\end{equation}
Here $\hat{\jmath}$ is the angular momentum of the molecule in units of $\hbar$, and $b>0$. The function $P_2$ runs from $-\frac12$ at the equator to $1$ at the poles. For $V_2<0$ there are therefore two minima of energy $V_2$, at the linear geometries $\theta=0$ and $\pi$. For $V_2>0$ there is a ring of minima of energy $-V_2/2$, at the T-shaped geometry $\theta=\pi/2$.

Since $H$ does not depend on $\phi$, the projection $K$ of the angular momentum on the polar axis is conserved. Put $x=\cos\theta$ and $m=|K|$, and write the wave function as $S(x)\,\mathrm{e}^{iK\phi}/\sqrt{2\pi}$, with $S$ real and normalised on $-1\le x\le1$. Inserting the differential form of $\hat{\jmath}^{\,2}$ and dividing by $b$ gives
\begin{equation}
-\frac{d}{dx}\left[(1-x^2)\frac{dS}{dx}\right]+\frac{m^2}{1-x^2}\,S\pm\kappa^2x^2S=\lambda S,
\label{ode}
\end{equation}
where the sign is that of $V_2$, the solution is bounded at $x=\pm1$, and
\begin{equation}
\kappa^2=\frac{3|V_2|}{2b},\qquad E=b\lambda-\frac{V_2}{2}.
\label{scale}
\end{equation}
The equation contains $K$ through its square, so $K$ and $-K$ are degenerate.

At fixed $m$ this is a Sturm--Liouville problem. Its eigenvalues are simple, and by the oscillation theorem the eigenfunctions, in order of rising energy, have $0,1,2,\dots$ interior nodes. At $V_2=0$ they are the associated Legendre functions $P_j^m(x)$, with $j-m$ nodes. I can therefore label a level $E(j,K)$ at any $V_2$, defining $j$ as $m$ plus the number of nodes. This label connects each librational level to its free-rotor parent.

Equation \eqref{ode} is unchanged by $x\to-x$, so $S$ is even or odd as its number of nodes is even or odd. Reversal of the molecular axis, $\theta\to\pi-\theta$ with $\phi\to\phi+\pi$, thus multiplies the wave function by $(-1)^{j-m}(-1)^m=(-1)^j$. I call the states of even $j$ g and those of odd $j$ u.

\paragraph{Matrix elements.}
Let $|j,K\rangle$ be the spherical harmonics in the Condon--Shortley phase convention. The recurrence relation of the associated Legendre functions reads
\begin{equation}
x\,|j,K\rangle=a_{j+1}|j+1,K\rangle+a_j|j-1,K\rangle,\qquad
a_j=\sqrt{\frac{j^2-K^2}{4j^2-1}},
\end{equation}
and $a_m=0$ ends the ladder at $j=m$. Applying it twice shows that $x^2$ connects $j$ with $j$ and $j\pm2$. The diagonal element is the squared norm of $x|j,K\rangle$:
\begin{equation}
\langle j,K|x^2|j,K\rangle=a_{j+1}^2+a_j^2=\frac{2j(j+1)-1-2K^2}{(2j-1)(2j+3)}.
\end{equation}
In the last step I put both fractions over $(2j-1)(2j+1)(2j+3)$. The numerator is then $4j^3+6j^2-1-2K^2(2j+1)$, and the factor $2j+1$ cancels because $4j^3+6j^2-1=(2j+1)(2j^2+2j-1)$. Multiplying by $\frac32$, subtracting $\frac12$ and using $(2j-1)(2j+3)=4j(j+1)-3$ gives the diagonal element of $P_2$,
\begin{equation}
w_j\equiv\langle j,K|P_2|j,K\rangle=\frac{j(j+1)-3|K|^2}{(2j-1)(2j+3)}.
\label{diag}
\end{equation}
Two upward steps of the recurrence give the off-diagonal element,
\begin{equation}
t_j\equiv\langle j+2,K|P_2|j,K\rangle=\tfrac32\,a_{j+1}a_{j+2}.
\label{off}
\end{equation}
For each $K$ and each symmetry, g or u, $H$ is thus a tridiagonal matrix with diagonal entries $bj(j+1)+V_2w_j$ and neighbouring entries $V_2t_j$.

\paragraph{Nearly free rotation, $|V_2|\ll b$.}
The $2j+1$ states of a free level have different $K$ and are not coupled to one another. Within one block the unperturbed levels are at least $6b$ apart, while no element of the perturbation exceeds $|V_2|$ in size, because $|P_2|\le1$. Non-degenerate perturbation theory therefore applies block by block, and its first order is
\begin{equation}
E(j,K)=bj(j+1)+V_2\,\frac{j(j+1)-3|K|^2}{(2j-1)(2j+3)}+O\!\left(\frac{V_2^2}{b}\right).
\label{weak}
\end{equation}
The sum of $|K|^2$ over $K=-j,\dots,j$ is $j(j+1)(2j+1)/3$, so the first-order splitting leaves the mean energy of each multiplet in place. For $j=1$ the component $K=0$ moves by $2V_2/5$ and the components $K=\pm1$ move by $-V_2/5$. The order of these components tells you the sign of $V_2$: the doubly degenerate one lies lower when the well is T-shaped.

For $j=0$ the first-order term vanishes, and the second order is needed. The level $j+2$ lies $(4j+6)b$ above the level $j$, and the level $j-2$ lies $(4j-2)b$ below it, so
\begin{equation}
E^{(2)}(j,K)=\frac{V_2^2}{b}\left[\frac{t_{j-2}^2}{4j-2}-\frac{t_j^2}{4j+6}\right],
\end{equation}
where the first term is absent if $j-2<m$. For $j=K=0$ we have $a_1^2=\frac13$ and $a_2^2=\frac4{15}$, hence $t_0^2=\frac94\cdot\frac13\cdot\frac4{15}=\frac15$. The denominator is $6$, and
\begin{equation}
E(0,0)=-\frac{V_2^2}{30\,b}+O\!\left(\frac{V_2^3}{b^2}\right).
\label{ground}
\end{equation}
The ground level is lowered for either sign of the anisotropy.

\paragraph{Libration about the linear geometry, $V_2\ll-b$.}
Now take the lower sign in \eqref{ode}, and let $\kappa$ grow at fixed quantum numbers. To magnify the well at $x=1$, put $y=2\kappa(1-x)$. Then
\begin{equation}
\frac{d}{dx}=-2\kappa\frac{d}{dy},\qquad
1-x^2=\frac{y}{\kappa}\left(1-\frac{y}{4\kappa}\right),\qquad
-\kappa^2x^2=-\kappa^2+\kappa y-\frac{y^2}{4},
\end{equation}
and the centrifugal term becomes $\kappa m^2/y+m^2/4+O(1/\kappa)$. Collecting powers of $\kappa$ turns \eqref{ode} into
\begin{equation}
\left[\kappa A_0+A_1+O(1/\kappa)\right]S=(\lambda+\kappa^2)S,
\end{equation}
with
\begin{equation}
A_0=-4\frac{d}{dy}\,y\,\frac{d}{dy}+\frac{m^2}{y}+y,\qquad
A_1=\frac{d}{dy}\,y^2\frac{d}{dy}+\frac{m^2-y^2}{4}.
\end{equation}
To recognise $A_0$, write $y=\rho^2$, so that $\rho=2\sqrt{\kappa}\sin(\theta/2)$ is the scaled tilt of the molecule from the pole:
\begin{equation}
A_0=-\frac1\rho\frac{d}{d\rho}\,\rho\,\frac{d}{d\rho}+\frac{m^2}{\rho^2}+\rho^2.
\end{equation}
This is the radial operator of an isotropic two-dimensional oscillator with angular momentum $K$. Its eigenvalues are $2q$, where
\begin{equation}
q=2n+m+1,\qquad n=0,1,2,\dots,
\end{equation}
and its eigenfunctions, normalised on $0\le y<\infty$, are
\begin{equation}
f_n(y)=(-1)^n\sqrt{\frac{n!}{(n+m)!}}\;y^{m/2}\,\mathrm{e}^{-y/2}L_n^m(y),
\label{lag}
\end{equation}
with $L_n^m$ the associated Laguerre polynomial, which has $n$ positive zeros. These functions decay exponentially and the barrier top lies at $y=2\kappa$, so extending the range of $y$ to infinity changes no term of the expansion in powers of $1/\kappa$.

The next term of $\lambda$ is the expectation value of $A_1$. With a prime for the derivative, one integration by parts gives
\begin{equation}
\langle A_1\rangle=-\int_0^\infty y^2f_n'^{\,2}\,dy+\frac{m^2-\langle y^2\rangle}{4}.
\end{equation}
To find the integral, multiply $A_0f_n=2qf_n$ by $yf_n$ and integrate by parts, using $\int_0^\infty yf_nf_n'\,dy=-\frac12$:
\begin{equation}
4\int_0^\infty y^2f_n'^{\,2}\,dy-2+m^2+\langle y^2\rangle=2q\langle y\rangle.
\end{equation}
By the virial theorem the potential $\rho^2=y$ contributes half of the eigenvalue $2q$, so $\langle y\rangle=q$. When the integral is eliminated, $\langle y^2\rangle$ cancels and leaves $\langle A_1\rangle=-\frac12(q^2+1-m^2)$. Hence $\lambda=-\kappa^2+2\kappa q+\langle A_1\rangle+O(1/\kappa)$. In \eqref{scale} we now have $-b\kappa^2-V_2/2=V_2$, and the energy is
\begin{equation}
E=V_2+\hbar\omega\,(2n+|K|+1)-\frac b2\,(q^2+1-K^2)+O(b/\kappa),
\label{polar}
\end{equation}
with the librational quantum
\begin{equation}
\hbar\omega=2b\kappa=\sqrt{6\,b\,|V_2|}.
\label{quantum}
\end{equation}
The first two terms of \eqref{polar} are the bottom of the well and the spectrum of the two-dimensional oscillator. Its level $q$ contains, in one well, the $q$ states $K=-(q-1),-(q-3),\dots,q-1$. The third term, which does not grow with $|V_2|$, separates their different values of $|K|$.

\paragraph{The g/u pairs.}
The well at $x=-1$ has the same levels. If $S_1(x)=\sqrt{2\kappa}\,f_n(y)$ is the normalised state in the well at $x=1$, the states of definite symmetry are
\begin{equation}
S_\pm(x)=\frac{S_1(x)\pm S_1(-x)}{\sqrt2}.
\label{pair}
\end{equation}
They have $2n$ and $2n+1$ nodes, so their labels are $j=q-1$ and $j=q$. These are consecutive integers, so one member of each pair is g and the other u.

To obtain their separation, multiply \eqref{ode} for $S_-$ by $S_+$, subtract the same expression with the two exchanged, and integrate from $0$ to $1$. The boundary term at $x=1$ vanishes with $1-x^2$, and $S_-(0)=0$, which leaves
\begin{equation}
(\lambda_--\lambda_+)\int_0^1S_+S_-\,dx=S_+(0)\,S_-'(0).
\end{equation}
Because $S_1$ is concentrated near $x=1$, the integral is $\frac12$ to leading order. With \eqref{pair} the splitting is then $\lambda_--\lambda_+\simeq4S_1(0)S_1'(0)$.

This calls for $S_1$ in the middle of the barrier, outside the region where $y$ is of order one. There I put $S_1=\mathrm{e}^{\kappa x}G(x)$ and $\lambda=-\kappa^2+2\kappa q+O(1)$ into \eqref{ode}. The terms in $\kappa^2$ cancel, and those in $\kappa$ require
\begin{equation}
(1-x^2)\,G'=(x-q)\,G,\qquad\text{so that}\qquad
G\propto\frac{(1-x)^{(q-1)/2}}{(1+x)^{(q+1)/2}}.
\end{equation}
The constant follows by matching in the range $1\ll y\ll\kappa$, where both forms hold. The leading term of $L_n^m$ is $(-y)^n/n!$, so \eqref{lag} tends to $y^{(q-1)/2}\mathrm{e}^{-y/2}/\sqrt{n!\,(n+m)!}$. Since $1+x$ is close to $2$ in that range,
\begin{equation}
S_1\simeq\sqrt{\frac{2\kappa}{n!\,(n+m)!}}\;[2\kappa(1-x)]^{(q-1)/2}
\left(\frac{2}{1+x}\right)^{(q+1)/2}\mathrm{e}^{-\kappa(1-x)}.
\end{equation}
To leading order $S_1'(0)=\kappa S_1(0)$. The splitting in energy is therefore $4b\kappa S_1(0)^2$, or
\begin{equation}
E(q,K)-E(q-1,K)\simeq\frac{2b\,(4\kappa)^{q+1}}{n!\,(n+m)!}\;\mathrm{e}^{-2\kappa}.
\label{split}
\end{equation}
For the lowest pair this is $32\,b\kappa^2\mathrm{e}^{-2\kappa}$. The exponential outweighs every power of $\kappa$, so the splitting vanishes relative to both $\hbar\omega$ and $b$ as the wells deepen. In this sense the oscillator levels come in near-degenerate g/u pairs.

\paragraph{Libration about the T-shaped geometry, $V_2\gg b$.}
Take the upper sign in \eqref{ode}, again with growing $\kappa$ at fixed quantum numbers. The well is now at $x=0$, and the scaled coordinate is $z=\sqrt{\kappa}\,x$. The centrifugal term is $m^2+O(1/\kappa)$, and the equation becomes
\begin{equation}
\left[\kappa\left(-\frac{d^2}{dz^2}+z^2\right)+\frac{d}{dz}\,z^2\frac{d}{dz}+m^2+O(1/\kappa)\right]S=\lambda S.
\end{equation}
The leading operator is a one-dimensional oscillator. Its normalised eigenfunctions $\chi_v(z)$ have $v$ nodes and eigenvalues $p=2v+1$, so the node count gives $v=j-m$. Their Gaussian decay lets me extend the range $|z|\le\sqrt\kappa$ to the whole line.

The derivative term of order one has the expectation value $-\int z^2\chi_v'^{\,2}\,dz$. Multiply $-\chi_v''+z^2\chi_v=p\chi_v$ by $z^2\chi_v$ and integrate by parts, using $\int z\chi_v\chi_v'\,dz=-\frac12$. With the oscillator moments $\langle z^2\rangle=p/2$ and $\langle z^4\rangle=3(p^2+1)/8$, the result is
\begin{equation}
\int_{-\infty}^{\infty}z^2\chi_v'^{\,2}\,dz=1+p\langle z^2\rangle-\langle z^4\rangle=\frac{p^2+5}{8}=\frac{2v^2+2v+3}{4}.
\end{equation}
Thus $\lambda=\kappa p+m^2-(p^2+5)/8+O(1/\kappa)$, and \eqref{scale} gives
\begin{equation}
E=-\frac{V_2}{2}+\hbar\omega\left(v+\tfrac12\right)+bK^2-\frac b4\,(2v^2+2v+3)+O(b/\kappa).
\label{ring}
\end{equation}
The quantum is again \eqref{quantum}, but it belongs to a single bending coordinate. The other degree of freedom is free rotation in the plane perpendicular to the polar axis, with energy $bK^2$. The symmetry is g or u as $v+K$ is even or odd. Levels of equal $v$ and different $|K|$ stay at least $b$ apart in the limit, and levels of different $v$ are separated by an amount of order $\hbar\omega$. The T-shaped well therefore has no g/u pairs that close up as in \eqref{split}.

\paragraph{Intervals and binding energies.}
Let the molecule have two identical nuclei of spin $\frac12$ and a $^1\Sigma_g^+$ electronic state. Exchanging the nuclei reverses the molecular axis, so the Pauli principle combines g states with the antisymmetric nuclear singlet (para) and u states with the symmetric triplet (ortho). A probe that does not act on the nuclear spins connects g with g and u with u.

Each limit offers you an interval within one species from which to find $V_2$. For $|V_2|\ll b$, equation \eqref{weak} gives $E(1,0)-E(1,\pm1)\simeq\frac{3}{5}V_2$. For $V_2\gg b$, the para levels $(j,K)=(0,0)$ and $(2,\pm1)$ have $v=0$ and $v=1$, and their terms of order $b$ in \eqref{ring} both equal $-3b/4$. Their separation $\Delta$ is then $\hbar\omega+O(b/\kappa)$, so that
\begin{equation}
V_2\simeq\frac{\Delta^2}{6b},\qquad\Delta=E(2,\pm1)-E(0,0).
\label{invert}
\end{equation}

Define the binding energy $D$ of each species from its lowest level in the complex, $E_g$ or $E_u$, to its own lowest free level, which lies at $0$ for para and at $2b$ for ortho. The constant part of the interaction is common to both and cancels in the difference:
\begin{equation}
D_{\mathrm{ortho}}-D_{\mathrm{para}}=2b-(E_u-E_g).
\label{bind}
\end{equation}
For $V_2\ll-b$ the two levels form the lowest pair, and the difference tends to $2b$. For $V_2>0$ the lowest u level is $(1,\pm1)$ in both limits. The difference then starts as $V_2/5$ by \eqref{weak} and tends to $b$ by \eqref{ring}.

\paragraph{A model of Li$^+$ with H$_2$.}
Represent the ion by a point charge $+e$, and the molecule by a rotor with a quadrupole moment $\Theta$ and polarisabilities $\alpha_\parallel$ and $\alpha_\perp$ along and across its axis. My convention is $\Theta=\frac12\sum_ie_i(3\zeta_i^2-r_i^2)$, for charges $e_i$ at distances $r_i$ from the centre and with coordinates $\zeta_i$ along the molecular axis. The model interaction consists of two terms. The charge--quadrupole energy is $e\Theta P_2(\cos\theta)/(4\pi\varepsilon_0R^3)$. The induction energy in the field $F=e/(4\pi\varepsilon_0R^2)$ of the ion is $-\frac12F^2(\alpha_\parallel\cos^2\theta+\alpha_\perp\sin^2\theta)$. Since $\cos^2\theta=(1+2P_2)/3$, their sum has the form assumed in \eqref{ham}, with
\begin{equation}
V_2=\frac{e\Theta}{4\pi\varepsilon_0R^3}-\frac13\,(\alpha_\parallel-\alpha_\perp)F^2.
\end{equation}

I quote energies divided by $hc$, in cm$^{-1}$, and write $a_0$ for the Bohr radius. The four parameters are assumed round values, so the results belong to the model: $b=60$ cm$^{-1}$, $R=2.0$ \AA, $\Theta=0.5\,ea_0^2$ and $(\alpha_\parallel-\alpha_\perp)/(4\pi\varepsilon_0)=2\,a_0^3$. The quadrupole contributes 2032.7 cm$^{-1}$ to $V_2$ and induction contributes $-717.1$ cm$^{-1}$. Their sum, $V_2=1315.6$ cm$^{-1}$, is positive, so the well is T-shaped. It gives $V_2/b=21.9$, $\kappa=5.73$ and $\hbar\omega=688.2$ cm$^{-1}$.

The kinetic energy is non-negative, so no level can lie below the potential minimum, $-V_2/2=-657.8$ cm$^{-1}$. The leading term of \eqref{ground} violates this bound once $V_2>15b$, and here it would give $-961.5$ cm$^{-1}$. I therefore use the librational formula \eqref{ring}. The table compares it, for all levels with $j\le2$, with the eigenvalues of the tridiagonal matrices built from \eqref{diag} and \eqref{off}, keeping the 20 lowest values of $j$ in each block. All energies are in cm$^{-1}$.

\begin{center}
\begin{tabular}{cccrrr}
$(j,K)$ & $v$ & symmetry & free rotor & Eq.~\eqref{ring} & matrix\\
\hline
$(0,0)$ & 0 & g & $0$ & $-358.7$ & $-361.4$\\
$(1,\pm1)$ & 0 & u & $120$ & $-298.7$ & $-293.9$\\
$(2,\pm2)$ & 0 & g & $360$ & $-118.7$ & $-93.5$\\
$(1,0)$ & 1 & u & $120$ & $269.5$ & $253.3$\\
$(2,\pm1)$ & 1 & g & $360$ & $329.5$ & $346.0$\\
$(2,0)$ & 2 & g & $360$ & $837.7$ & $780.6$\\
\end{tabular}
\end{center}

For the lowest para and ortho levels, the first two rows, formula and matrix agree to better than $b/10$. The matrix gives the para interval $\Delta=707.3$ cm$^{-1}$. If you inserted this interval in \eqref{invert}, you would infer $V_2=1389.8$ cm$^{-1}$, which is 5.6 per cent above the value that produced it. The lowest ortho level lies 67.5 cm$^{-1}$ above the lowest para level, compared with 120 cm$^{-1}$ in the free molecule. By \eqref{bind}, the model ion therefore binds ortho-H$_2$ more strongly than para-H$_2$ by 52.5 cm$^{-1}$, against the librational limit $b=60$ cm$^{-1}$.